# Two-frequency inversion of a contact resonance and its phase-noise limits: verification in Python

```python
"""Two-frequency inversion of a contact resonance in piezoresponse microscopy.

Result under test: phasors z_k = A_k exp(i p_k), k = 1, 2, that obey
    z_k (f0^2 - f_k^2 + i f_k G) = D exp(i psi) f0^2,   G = f0/Q,
determine f0, Q, D, psi in closed form (function invert), with known
sensitivities to phase noise.
f0 resonance, Q quality factor, D static drive amplitude, psi drive phase,
A_k and p_k measured amplitude and phase (time factor exp(+i omega t)).
Frequencies in kHz, amplitudes in pm, angles in rad unless labelled.
"""
import math
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

deg = math.pi / 180


def response(f, f0, Q, drive):
    """Phasor of the damped oscillator, from its equation of motion."""
    return drive * f0**2 / (f0**2 - f**2 + 1j * f * f0 / Q)


def invert(f1, f2, A1, p1, A2, p2):
    """Closed-form inversion; returns f0^2, G, complex drive, M, N."""
    c, s = np.cos(p2 - p1), np.sin(p2 - p1)
    M = f1 * A1**2 + f2 * A2**2 - (f1 + f2) * A1 * A2 * c
    N = f1**3 * A1**2 + f2**3 * A2**2 - f1 * f2 * (f1 + f2) * A1 * A2 * c
    G = -(f2**2 - f1**2) * A1 * A2 * s / M
    vector = f2 * A2 * np.exp(1j * p1) - f1 * A1 * np.exp(1j * p2)
    drive = (f2**2 - f1**2) * A1 * A2 * vector / N
    return N / M, G, drive, M, N


def parameters(f1, f2, z1, z2):
    """f0, Q and complex drive from two phasors."""
    W, G, drive, _, _ = invert(f1, f2, abs(z1), np.angle(z1),
                               abs(z2), np.angle(z2))
    f0 = np.sqrt(W)
    return f0, f0 / G, drive


rng = np.random.default_rng(7)

# --- random oscillators, tones on either side or on one side of resonance
for _ in range(2000):
    f0r, Qr = rng.uniform(50, 500), math.exp(rng.uniform(-0.5, 5.7))
    f1r = f0r * rng.uniform(0.5, 1.5)
    f2r = f1r * (1 + rng.uniform(0.02, 0.5))
    dr = rng.uniform(0.1, 10) * np.exp(1j * rng.uniform(-3.1, 3.1))
    za, zb = response(f1r, f0r, Qr, dr), response(f2r, f0r, Qr, dr)
    fr, qr, drr = parameters(f1r, f2r, za, zb)
    assert abs(fr / f0r - 1) < 1e-7 and abs(qr / Qr - 1) < 1e-6
    assert abs(drr / dr - 1) < 1e-6
    assert np.angle(zb / za) < 0
    assert invert(f1r, f2r, abs(za), np.angle(za), abs(zb), np.angle(zb))[3] > 0

# --- random data, physical or not: M and N are never both negative
b1, b2 = rng.uniform(0.5, 1.5, (2, 100000))
pd = rng.uniform(-0.3, 0.3, 100000)
_, _, _, Mr, Nr = invert(1.0, 1.3, b1, 0.0, b2, pd)
assert np.any(Mr < 0) and np.any(Nr < 0) and not np.any((Mr < 0) & (Nr < 0))

# --- worked example: integrate the motion in time, then demodulate
f0_true, Q_true, D_true, psi_true = 351.2, 90.0, 2.0, 25 * deg
f1, f2 = 346.0, 356.0
w0, w1, w2 = (2 * math.pi * f * 1e-3 for f in (f0_true, f1, f2))  # rad/us


def motion(t, y):
    force = D_true * w0**2 * (math.cos(w1 * t + psi_true)
                              + math.cos(w2 * t + psi_true))
    return [y[1], force - w0 / Q_true * y[1] - w0**2 * y[0]]


period, settle, samples = 500.0, 2000.0, 8192   # us; both tones fit 500 us
times = settle + period * np.arange(samples) / samples
track = solve_ivp(motion, (0, settle + period), [0.0, 0.0], method="DOP853",
                  t_eval=times, rtol=1e-9, atol=1e-9)
z1, z2 = (2 * np.mean(track.y[0] * np.exp(-1j * w * times)) for w in (w1, w2))
fa, qa, da = parameters(f1, f2, z1, z2)
assert abs(fa / f0_true - 1) < 1e-5 and abs(qa / Q_true - 1) < 1e-4
assert abs(da / (D_true * np.exp(1j * psi_true)) - 1) < 1e-4

A1, A2 = round(abs(z1), 2), round(abs(z2), 2)
p1, p2 = (round(float(np.angle(z)) / deg, 2) * deg for z in (z1, z2))
W, G, drive, M, N = invert(f1, f2, A1, p1, A2, p2)
f0, D, psi = math.sqrt(W), abs(drive), float(np.angle(drive))
Q = f0 / G
assert abs(f0 - f0_true) < 0.01 and abs(Q - Q_true) < 0.1
assert abs(D - D_true) < 0.005 and abs(psi - psi_true) < 0.05 * deg
print(f"tones: {f1:.1f} and {f2:.1f} kHz")
print(f"true f0 {f0_true} kHz, Q {Q_true}, D {D_true} pm, "
      f"psi {psi_true/deg:.1f} deg")
print(f"lock-in A1 {A1:.2f} pm, phase1 {p1/deg:.2f} deg")
print(f"lock-in A2 {A2:.2f} pm, phase2 {p2/deg:.2f} deg")
delta = p2 - p1
print(f"phase difference delta {delta/deg:.2f} deg")
print(f"M = {M:.6e} kHz pm^2, N = {N:.6e} kHz^3 pm^2")
print(f"recovered f0 {f0:.3f} kHz, G {G:.4f} kHz, Q {Q:.2f}")
print(f"recovered D {D:.4f} pm, psi {psi/deg:.2f} deg")

# --- exact sensitivities against finite differences
c, s = math.cos(delta), math.sin(delta)
a, b = f1 * A1, f2 * A2
R2 = a * a + b * b - 2 * a * b * c
df0 = G * (f0**2 - f1 * f2) / (2 * f0 * (f2 - f1))
dlnG = 1 / math.tan(delta) + G / (f2 - f1)
dlnQ = df0 / f0 - dlnG
dlnD = G / (f2 - f1) + a * b * s / R2 - 2 * df0 / f0
weight1, weight2 = (b * b - a * b * c) / R2, (a * a - a * b * c) / R2


def slopes(g1, g2, y1, y2, h=1e-5):
    """Central differences in the second phase: f0, ln Q, ln D, psi."""
    up = parameters(g1, g2, y1, y2 * np.exp(1j * h))
    dn = parameters(g1, g2, y1, y2 * np.exp(-1j * h))
    return ((up[0] - dn[0]) / (2 * h), np.log(up[1] / dn[1]) / (2 * h),
            np.log(abs(up[2] / dn[2])) / (2 * h),
            np.angle(up[2] / dn[2]) / (2 * h))


y1, y2 = A1 * np.exp(1j * p1), A2 * np.exp(1j * p2)
numeric = slopes(f1, f2, y1, y2)
assert np.allclose(numeric, (df0, dlnQ, dlnD, weight2), rtol=1e-5, atol=1e-7)
assert abs(weight1 + weight2 - 1) < 1e-12
print(f"df0/ddelta {df0:.4f} kHz/rad, dlnQ/ddelta {dlnQ:.4f}, "
      f"dlnD/ddelta {dlnD:.4f}")
print(f"weights of phase errors in psi: {weight1:.4f}, {weight2:.4f}")

# --- random phase noise against linear propagation
sigma, draws = 1 * deg, 200000
n1, n2 = rng.standard_normal((2, draws))
fn, qn, dn = parameters(f1, f2, y1 * np.exp(1j * sigma * n1),
                        y2 * np.exp(1j * sigma * n2))
sampled = (np.std(fn), np.std(qn) / Q, np.std(abs(dn)) / D,
           np.std(np.angle(dn / drive)))
root2 = math.sqrt(2)
linear = (root2 * sigma * abs(df0), root2 * sigma * abs(dlnQ),
          root2 * sigma * abs(dlnD), sigma * math.hypot(weight1, weight2))
assert np.allclose(sampled, linear, rtol=0.015)
print(f"phase noise per channel {sigma/deg:.1f} deg rms; rms errors:")
for name, r in (("linear ", linear), ("sampled", sampled)):
    print(f" {name} f0 {r[0]*1e3:.2f} Hz, Q {r[1]*100:.2f} %, "
          f"D {r[2]*100:.3f} %, psi {r[3]/deg:.3f} deg")

# --- amplitude noise of the same relative size moves the frequency
fm, qm, _ = parameters(f1, f2, y1 * (1 + sigma * n1), y2 * (1 + sigma * n2))
x1, x2 = 2 * (f1 - f0) / G, 2 * (f2 - f0) / G
f_amp = G / 2 * (1 - x1 * x2) / (x2 - x1) * root2 * sigma
assert abs(np.std(fm) / f_amp - 1) < 0.03      # formula holds to order 1/Q
print(f"amplitude noise {sigma*100:.2f} % rms: f0 error {f_amp*1e3:.1f} Hz "
      f"(formula), {np.std(fm)*1e3:.1f} Hz (sampled)")
print(f" and Q error {np.std(qm)/Q*100:.2f} % (sampled)")

# --- pair off centre
g1, g2 = f1 + 2, f2 + 2
v1, v2 = (response(g, f0_true, Q_true, D_true) for g in (g1, g2))
off = parameters(g1, g2, v1 * np.exp(1j * sigma * n1),
                 v2 * np.exp(1j * sigma * n2))
f_off = root2 * sigma * abs(f0_true / Q_true * (f0_true**2 - g1 * g2)
                            / (2 * f0_true * (g2 - g1)))
assert abs(np.std(off[0]) / f_off - 1) < 0.015
print(f"pair at {g1:.0f}/{g2:.0f} kHz: f0 error from phase noise "
      f"{f_off*1e3:.1f} Hz")


# --- tuned pairs, f1 f2 = f0^2
def tuned(spacing):
    low = -spacing / 2 + math.sqrt(f0_true**2 + spacing**2 / 4)
    high = low + spacing
    return (low, high, response(low, f0_true, Q_true, D_true),
            response(high, f0_true, Q_true, D_true))


width = f0_true / Q_true
print("tuned pair, 1 deg phase noise: spacing, u, rms Q, rms D")
for spacing in (1.0, 2.0, width, 5.0, 10.0, 20.0):
    u = spacing / width
    pair = tuned(spacing)
    sl = slopes(*pair)
    assert abs(sl[0]) < 1e-5
    assert abs(-sl[1] / ((1 + u * u) / (2 * u)) - 1) < 1e-5
    assert abs(sl[2] * 2 * u - 1) < 1e-5 and abs(sl[3] - 0.5) < 1e-5
    print(f" {spacing:6.3f} kHz  {u:.3f}  {-sl[1]*root2*sigma*100:6.2f} %  "
          f"{sl[2]*root2*sigma*100:6.2f} %")
best = minimize_scalar(lambda d: -slopes(*tuned(d))[1], bounds=(1, 15),
                       method="bounded", options={"xatol": 1e-5})
assert abs(best.x / width - 1) < 0.01
print(f"best spacing for Q: {best.x:.2f} kHz (search), f0/Q = {width:.3f} kHz")
low, high, t1, t2 = tuned(10.0)
assert abs(low * abs(t1) / (high * abs(t2)) - 1) < 1e-12
wrong = parameters(low, high, t1, t2 * np.exp(20j * deg))
assert abs(wrong[0] / f0_true - 1) < 1e-11
print(f"tuned pair, +20 deg phase error: f0 {wrong[0]:.3f} kHz, "
      f"Q {wrong[1]:.1f}")

# --- strong noise: share of data without a physical solution
strong = 10 * deg
Ws, Gs, _, _, _ = invert(f1, f2, A1, p1 + strong * n1, A2, p2 + strong * n2)
failed = np.mean(~((Ws > 0) & (Gs > 0)))
expected = norm.sf((math.pi + delta) / (root2 * strong))
assert abs(failed - expected) < 5 * math.sqrt(expected / draws)
print(f"10 deg noise: inadmissible share {failed*100:.3f} % (sampled), "
      f"{expected*100:.3f} % (Gaussian tail)")

# --- neglected: higher modes of a clamped beam on a contact spring
# Units: lever length 1, bending stiffness 1, so the lever spring constant is 3.
lever_k, contact_ratio = 3.0, 300.0              # N/m; contact/lever stiffness
spring = 3 * contact_ratio
nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2
basis = [Legendre.basis(n, domain=[0, 1]).convert(kind=Polynomial)
         * Polynomial([0, 0, 1]) for n in range(10)]
shape = np.array([q(nodes) for q in basis])
curve = np.array([q.deriv(2)(nodes) for q in basis])
tip = np.array([q(1.0) for q in basis])
tip_slope = np.array([q.deriv()(1.0) for q in basis])
stiff = (curve * weights) @ curve.T + spring * np.outer(tip, tip)
mass = (shape * weights) @ shape.T
lam, modes = eigh(stiff, mass)
root = brentq(lambda p: p**3 * (1 + math.cos(p) * math.cosh(p)) + spring
              * (math.sin(p) * math.cosh(p) - math.cos(p) * math.sinh(p)),
              3.0, 3.9266)
assert abs(lam[0] / root**4 - 1) < 1e-6
signal = 2 / 3 * (tip_slope @ modes)             # optical lever read at free end
push = spring * (tip @ modes)                    # unit surface displacement
assert abs(np.sum(signal * push / lam) - spring / (spring + 3)) < 1e-6
gain = signal[0] * push[0] / lam[0]
surface = D_true / abs(gain)                     # pm


def beam(f):
    lam_f = lam[0] * (f**2 - 1j * f * width) / f0_true**2
    return surface * np.sum(signal * push / (lam - lam_f))


def report(label, y_low, y_high, reference):
    fb, qb, db = parameters(f1, f2, y_low, y_high)
    print(f"{label}: f0 {(fb-f0_true)*1e3:+.1f} Hz, "
          f"Q {(qb/Q_true-1)*100:+.2f} %, "
          f"D {(abs(db/reference)-1)*100:+.2f} %, "
          f"psi {np.angle(db/reference)/deg:+.2f} deg")


print(f"rough lever: {lever_k} N/m, contact/lever stiffness {contact_ratio:.0f}")
print(f"modal drive / surface displacement {gain:.3f}; "
      f"surface displacement {surface:.2f} pm")
report("higher modes", beam(f1), beam(f2), surface * gain)

# --- neglected: electrostatic force on the lever, in the same mode
# Untilted parallel plate; a lever tilt of 11 deg cuts the force to about 11 pN.
volt, cpd = 0.4, 0.3                             # V per tone, V surface potential
length, breadth, height = 225e-6, 30e-6, 12e-6   # m
force = const.epsilon_0 * length * breadth / height**2 * cpd * volt
load = 3 * force / lever_k * 1e12                # pm, uniform load
area = (shape @ weights) @ modes[:, 0]
electro = abs(signal[0] * load * area / lam[0])
print(f"rough lever {length*1e6:.0f} x {breadth*1e6:.0f} um, "
      f"{height*1e6:.0f} um high; {cpd} V offset, {volt} V per tone")
print(f"electrostatic force (untilted parallel plate) {force*1e12:.1f} pN, modal drive {electro:.3f} pm "
      f"= {electro/D_true*100:.1f} % of D")

# --- neglected: delay and feed-through
delay = 0.5e-3                                   # ms, that is 0.5 us
c1, c2 = (response(f, f0_true, Q_true, D_true) for f in (f1, f2))
report(f"delay {delay*1e3:.1f} us", c1 * np.exp(-2j * math.pi * f1 * delay),
       c2 * np.exp(-2j * math.pi * f2 * delay), D_true)
leak = 1.0 * np.exp(1j * np.linspace(0, 2 * math.pi, 361))
fl, ql, dl = parameters(f1, f2, c1 + leak, c2 + leak)
print(f"feed-through {abs(leak[0]):.1f} pm, worst phase: "
      f"f0 {np.max(abs(fl-f0_true))*1e3:.0f} Hz, "
      f"Q {np.max(abs(ql/Q_true-1))*100:.1f} %, "
      f"D {np.max(abs(abs(dl)/D_true-1))*100:.1f} %")

# --- neglected: thermal motion of the mode
temperature, band = 300.0, 200.0                 # K, Hz passband
variance = signal[0]**2 * 3 * const.k * temperature / (lever_k * lam[0])
peak_density = 4 * variance * Q_true / (2 * math.pi * f0_true * 1e3)


def line(r):
    return 4 / (2 * math.pi * Q_true) / ((1 - r * r)**2 + (r / Q_true)**2)


total = quad(line, 0, 2, points=[0.95, 1, 1.05], limit=200)[0]
total += quad(line, 2, np.inf)[0]
assert abs(total - 1) < 1e-6                     # density integrates to variance
thermal = math.sqrt(peak_density * band) / (D_true * Q_true * 1e-12)
print(f"thermal slope signal as equivalent deflection {math.sqrt(variance)*1e12:.1f} pm rms at "
      f"{temperature:.0f} K; phase noise {thermal/deg:.2f} deg "
      f"in {band:.0f} Hz")
film = 10e-9                                     # m
print(f"mean field V/t at the joint peak of both tones in {film*1e9:.0f} nm film: "
      f"{2*volt/film*1e-8:.2f} MV/cm")

print("all good")
```

Running it gives:

```
tones: 346.0 and 356.0 kHz
true f0 351.2 kHz, Q 90.0, D 2.0 pm, psi 25.0 deg
lock-in A1 63.76 pm, phase1 4.57 deg
lock-in A2 67.26 pm, phase2 -132.74 deg
phase difference delta -137.31 deg
M = 5.229953e+06 kHz pm^2, N = 6.450713e+11 kHz^3 pm^2
recovered f0 351.200 kHz, G 3.9030 kHz, Q 89.98
recovered D 2.0000 pm, psi 25.00 deg
df0/ddelta 0.0921 kHz/rad, dlnQ/ddelta -1.4741, dlnD/ddelta 0.1948
weights of phase errors in psi: 0.5236, 0.4764
phase noise per channel 1.0 deg rms; rms errors:
 linear  f0 2.27 Hz, Q 3.64 %, D 0.481 %, psi 0.708 deg
 sampled f0 2.28 Hz, Q 3.66 %, D 0.482 %, psi 0.707 deg
amplitude noise 1.75 % rms: f0 error 71.0 Hz (formula), 71.1 Hz (sampled)
 and Q error 0.12 % (sampled)
pair at 348/358 kHz: f0 error from phase noise 17.0 Hz
tuned pair, 1 deg phase noise: spacing, u, rms Q, rms D
  1.000 kHz  0.256    5.13 %    4.82 %
  2.000 kHz  0.513    3.04 %    2.41 %
  3.902 kHz  1.000    2.47 %    1.23 %
  5.000 kHz  1.281    2.54 %    0.96 %
 10.000 kHz  2.563    3.64 %    0.48 %
 20.000 kHz  5.125    6.57 %    0.24 %
best spacing for Q: 3.90 kHz (search), f0/Q = 3.902 kHz
tuned pair, +20 deg phase error: f0 351.200 kHz, Q 57.7
10 deg noise: inadmissible share 0.133 % (sampled), 0.127 % (Gaussian tail)
rough lever: 3.0 N/m, contact/lever stiffness 300
modal drive / surface displacement -1.297; surface displacement 1.54 pm
higher modes: f0 +275.3 Hz, Q +0.51 %, D -0.67 %, psi -2.15 deg
rough lever 225 x 30 um, 12 um high; 0.3 V offset, 0.4 V per tone
electrostatic force (untilted parallel plate) 49.8 pN, modal drive 0.676 pm = 33.8 % of D
delay 0.5 us: f0 -2.8 Hz, Q +4.83 %, D -0.60 %, psi -63.14 deg
feed-through 1.0 pm, worst phase: f0 82 Hz, Q 4.4 %, D 1.1 %
thermal slope signal as equivalent deflection 15.3 pm rms at 300 K; phase noise 0.88 deg in 200 Hz
mean field V/t at the joint peak of both tones in 10 nm film: 0.80 MV/cm
all good
```
